# Why cancelled imprint can return during rapid cycling of a ferroelectric capacitor: test program

```python
# Result under test: imprint cancelled by brief opposite storage returns, with its
# original sign and one maximum, during rapid symmetric cycling, if trap rates differ.
# q_i: trap charge of family i (uC/cm2), M = sum q_i, k_i: rate (1/s),
# chi_i: equilibrium charge per unit driving charge F, F = drive - g*M,
# P: polarization not compensated by switching charge, g: feedback strength.
# Positive M screens positive P and shifts the loop so that the + state is favoured.
import numpy as np
from scipy import constants as sc
from scipy.linalg import expm, eigh
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq

# ---------- rough typical parameters of a hafnium zirconium oxide capacitor ----------
film, layer = 10.0, 0.8            # nm, ferroelectric and each interface layer
eps_film, eps_layer = 30.0, 20.0
P_total, P = 20.0, 4.0             # uC/cm2, remanent and uncompensated
pulse, period = 1.8, 1e-5          # V, s
temperature, attempt = 358.0, 1e13 # K, 1/s
barrier = np.array([1.00, 1.25])   # eV, fast and slow family
chi = np.array([0.40, 0.30])
store = 1e5                        # s
kB = sc.k / sc.e                   # eV/K
kT = kB * temperature
k = attempt * np.exp(-barrier / kT)
width = film + 2 * layer * eps_film / eps_layer
volts_per_charge = 2 * layer * 1e-9 * 1e-2 / (sc.epsilon_0 * eps_layer)
field_per_charge = 1e-2 / (sc.epsilon_0 * eps_layer) * film / width * 1e-9  # V/nm
drive = P + sc.epsilon_0 * eps_film * pulse / (film * 1e-9) * 100           # uC/cm2


def charges(k, chi, q, source, t, g=1.0):
    """Trap charges after time t under a constant drive, by matrix exponential."""
    A = np.diag(k) + g * np.outer(k * chi, np.ones(len(k)))
    steady = np.linalg.solve(A, k * chi * source) if source else np.zeros(len(k))
    return steady + expm(-A * t) @ (q - steady)


def cancel(k, chi, t1, g=1.0):
    """Store in +, then in - until the summed trap charge vanishes."""
    q1 = charges(k, chi, np.zeros(len(k)), P, t1, g)
    t2 = brentq(lambda t: charges(k, chi, q1, -P, t, g).sum(), 0, t1,
                xtol=1e-13, rtol=1e-14)
    return q1, t2, charges(k, chi, q1, -P, t2, g)


def modes(k, chi, g=1.0):
    b = np.sqrt(k * chi)
    lam, vec = eigh(np.diag(k) + g * np.outer(b, b))
    return lam, (b @ vec) ** 2 / lam


def memory(lam, t1, t2):
    return -1 + 2 * np.exp(-lam * t2) - np.exp(-lam * (t1 + t2))


def peak_time(k, chi, t1, t2, g=1.0):
    lam, w = modes(k, chi, g)
    a = memory(lam, t1, t2)
    return brentq(lambda t: -np.sum(lam * w * a * np.exp(-lam * t)), 0, 5 / lam[0])


# ---------- test: electrostatics, layer equations in SI against atomic-unit formulas ----
bohr = sc.physical_constants['Bohr radius'][0]
hartree = sc.physical_constants['Hartree energy in eV'][0]


def layer_fields(V, pol, M):
    e0 = sc.epsilon_0
    ei, ef = e0 * eps_layer, e0 * eps_film
    mat = np.array([[0, -ef, ei], [-ei, ef, 0],
                    [layer * 1e-9, film * 1e-9, layer * 1e-9]])
    return np.linalg.solve(mat, [(pol - M) * 1e-2, (M - pol) * 1e-2, V])


au_charge = 1e-2 / (sc.e / bohr**2)
au_len = 1e-9 / bohr
M_try, V_try = 1.3, 0.7
shift = 8 * np.pi * layer * au_len * M_try * au_charge / eps_layer * hartree
assert np.isclose(layer_fields(V_try, P, 0)[1],
                  layer_fields(V_try - shift, P, M_try)[1], rtol=1e-7)
F_au = ((P - M_try) * au_charge
        + eps_film * V_try / hartree / (4 * np.pi * film * au_len))
E_au = 4 * np.pi * F_au / eps_layer * film / width
assert np.isclose(layer_fields(V_try, P, M_try)[0], E_au * hartree / bohr, rtol=1e-7)
assert np.isclose(shift, volts_per_charge * M_try, rtol=1e-7)

# ---------- test: a flat band of trap levels fills linearly with level shift ----------
half_band = 0.6                    # eV


def filled(level_shift):
    f = lambda e: 1 / (1 + np.exp((e - level_shift) / kT))
    return quad(f, -half_band, half_band, points=[0, level_shift], limit=200)[0]


level_pulse = field_per_charge * drive * layer
assert np.isclose(filled(level_pulse) - filled(0.0), level_pulse, rtol=1e-3)

# ---------- worked example and test of the mode formula ----------
q1, t2, q2 = cancel(k, chi, store)
lam, w = modes(k, chi)
a = memory(lam, store, t2)
for t in [0.0, 1.0, 30.0, 1e3, 3e4]:
    direct = charges(k, chi, q2, 0, t).sum()
    assert abs(direct - P * np.sum(w * a * np.exp(-lam * t))) < 1e-8
t_pk = peak_time(k, chi, store, t2)
q_pk = charges(k, chi, q2, 0, t_pk)
M_pk = q_pk.sum()
for factor in (0.8, 1.25):
    assert charges(k, chi, q2, 0, t_pk * factor).sum() < M_pk
t_half = brentq(lambda t: charges(k, chi, q2, 0, t).sum() - M_pk / 2, t_pk, 1e6)
estimate = q2[1] / (1 + chi[0])
assert abs(estimate / M_pk - 1) < 0.02
crossing = brentq(lambda r: memory(r, store, t2), 1e-6, 10)
assert np.isclose(crossing, np.log(2) / t2, rtol=1e-6)
assert lam[0] < crossing < lam[1]

# ---------- test: general claim on random trap sets with random feedback ----------
rng = np.random.default_rng(4)
for _ in range(20):
    kr = 10 ** rng.uniform(-3, 0, 5)
    cr = rng.uniform(0.05, 0.5, 5)
    gr = rng.uniform(0, 2)
    t1r = 10 ** rng.uniform(0.5, 3.5)
    _, t2r, qr = cancel(kr, cr, t1r, gr)
    times = np.geomspace(0.01 / kr.max(), 3 / kr.min(), 60)
    Mr = np.array([charges(kr, cr, qr, 0, t, gr).sum() for t in times])
    signs = np.sign(np.diff(Mr))
    assert 0 < t2r < t1r and Mr.min() > 0
    assert np.count_nonzero(np.diff(signs)) <= 1 and signs[0] > 0
    equal = charges(kr, cr, charges(kr, cr, np.zeros(5), P, t1r, gr), -P, t1r, gr)
    assert all(charges(kr, cr, equal, 0, t, gr).sum() < 0 for t in times[::10])

# ---------- tests of cause: one rate only, fast frozen, slow frozen ----------
_, _, q_single = cancel(k[:1], chi[:1], store)
assert all(abs(charges(k[:1], chi[:1], q_single, 0, t).sum()) < 1e-9
           for t in (1, 10, 100))
fast_frozen = [charges(k * [0, 1], chi, q2, 0, t).sum() for t in (10, 1e3, 1e5)]
assert max(fast_frozen) < 0
slow_frozen = charges(k * [1, 0], chi, q2, 0, 1e4).sum()
assert np.isclose(slow_frozen, estimate, rtol=1e-6)


# ---------- test: explicit square-wave cycles against the averaged equation ----------
def pulse_cycles(T, n):
    A = np.diag(k) + np.outer(k * chi, np.ones(2))
    half = []
    for sign in (1, -1):
        G = np.zeros((3, 3))
        G[:2, :2] = -A
        G[:2, 2] = sign * k * chi * drive
        half.append(expm(G * T / 2))
    end = np.linalg.matrix_power(half[1] @ half[0], n) @ np.append(q2, 1.0)
    middle = half[0] @ end
    return end[:2].sum(), middle[:2].sum()


n_pk = int(round(t_pk / period))
low, high = pulse_cycles(period, n_pk)
swing = (high - low) / 2
assert abs((high + low) / 2 - M_pk) < 1e-4 * M_pk
assert np.isclose(swing, drive * np.sum(k * chi) * period / 4, rtol=1e-2)
low_slow, high_slow = pulse_cycles(100.0, 20)
swing_slow = (high_slow - low_slow) / 2
assert swing_slow > M_pk


# ---------- neglected effect: field lowers the trap barriers (nonlinear rates) --------
def field_activated(hop):
    """Barrier falls by hop*field; returns cancelling time, peak time, peak charge."""
    def flow(q, source):
        F = source - q.sum()
        speed = np.exp(hop * field_per_charge * (abs(F) - P) / kT)
        return k * speed * (chi * F - q)
    opts = dict(method='LSODA', rtol=1e-9, atol=1e-11)
    first = solve_ivp(lambda t, q: flow(q, P), (0, store), [0, 0], **opts)
    zero = lambda t, q: q.sum()
    zero.terminal = True
    second = solve_ivp(lambda t, q: flow(q, -P), (0, store), first.y[:, -1],
                       events=zero, **opts)
    assert second.status == 1
    grid = np.geomspace(1e-2, 1e5, 500)
    last = solve_ivp(lambda t, q: (flow(q, drive) + flow(q, -drive)) / 2,
                     (0, 1e5), second.y[:, -1], t_eval=grid, **opts)
    M = last.y.sum(axis=0)
    return second.t[-1], grid[M.argmax()], M.max()


plain = field_activated(0.0)
assert abs(plain[0] / t2 - 1) < 1e-4 and abs(plain[2] / M_pk - 1) < 1e-3
hop = 0.1                          # nm
act = field_activated(hop)
assert act[2] > 0

# ---------- neglected effect: switching charge also screens the trap charge ----------
g_weak = P / P_total
_, t2_weak, q_weak = cancel(k, chi, store, g_weak)
t_weak = peak_time(k, chi, store, t2_weak, g_weak)
V_weak = g_weak * charges(k, chi, q_weak, 0, t_weak, g_weak).sum() * volts_per_charge
assert V_weak > 0

# ---------- other sizes ----------
E_store, E_pulse = field_per_charge * P, field_per_charge * drive      # V/nm
E_depol = -layer_fields(0, P, 0)[1] * 1e-8                             # MV/cm
density = chi * P * 1e-6 / sc.e / (E_store * layer)                    # 1/(cm2 eV)
tunnel_barrier, tunnel_mass, eps_optical = 2.0, 0.3, 4.0
kappa = np.sqrt(2 * tunnel_mass * sc.m_e * tunnel_barrier * sc.e) / sc.hbar
tunnel_time = np.exp(2 * kappa * layer * 1e-9) / attempt
assert tunnel_time < 1e-3 / k[0]
saddle = np.sqrt(sc.e / (4 * np.pi * sc.epsilon_0 * eps_optical * E_pulse * 1e9)) * 1e9
room = np.exp(barrier / (kB * 300)) / attempt
stack = film + 2 * layer
mV = 1e3 * volts_per_charge

print(f"film, each interface layer: {film:.1f}, {layer:.1f} nm")
print(f"permittivity film, layer: {eps_film:.0f}, {eps_layer:.0f}")
print(f"polarization total, uncompensated: {P_total:.1f}, {P:.1f} uC/cm2")
print(f"temperature: {temperature:.0f} K; attempt rate: {attempt:.0e} 1/s")
print(f"barriers fast, slow: {barrier[0]:.2f}, {barrier[1]:.2f} eV")
print(f"chi fast, slow: {chi[0]:.2f}, {chi[1]:.2f}")
print(f"trap times 1/k fast, slow: {1/k[0]:.2f}, {1/k[1]:.0f} s")
print(f"mode times fast, slow: {1/lam[1]:.2f}, {1/lam[0]:.0f} s")
print(f"mode weights fast, slow: {w[1]:.4f}, {w[0]:.4f}")
print(f"mode memory a fast, slow: {a[1]:.4f}, {a[0]:.4f}")
print(f"imprint per trap charge: {mV:.2f} mV per uC/cm2")
print(f"first storage: {store:.0f} s")
print(f"after it q fast, slow, M: {q1[0]:.4f}, {q1[1]:.4f}, {q1.sum():.4f} uC/cm2")
print(f"imprint after first storage: {q1.sum()*mV:.1f} mV")
print(f"cancelling opposite storage t2: {t2:.2f} s")
print(f"mode time dividing old from new memory: {1/crossing:.2f} s")
print(f"at cancellation q fast, slow: {q2[0]:.4f}, {q2[1]:.4f} uC/cm2")
print(f"pulse: {pulse:.1f} V; period: {period*1e6:.0f} us; drive: {drive:.2f} uC/cm2")
print("cycling time s | q fast | q slow | M uC/cm2 | imprint mV")
for t in (1, 3, 10, 30, 100, 1e3, 1e4, 1e5):
    q = charges(k, chi, q2, 0, t)
    print(f"{t:8.0f} | {q[0]:.4f} | {q[1]:.4f} | {q.sum():.4f} | {q.sum()*mV:.2f}")
print(f"peak time: {t_pk:.1f} s; cycles to peak: {n_pk:.3e}")
print(f"at peak q fast, slow, M: {q_pk[0]:.4f}, {q_pk[1]:.4f}, {M_pk:.4f} uC/cm2")
print(f"peak returned imprint: {M_pk*mV:.2f} mV = {M_pk*mV/stack*1e-2:.4f} MV/cm")
print(f"returned fraction of first imprint: {M_pk/q1.sum():.3f}")
print(f"separated-rate estimate of peak M: {estimate:.4f} uC/cm2")
print(f"time at which half the peak is left: {t_half:.0f} s")
print(f"fast frozen, M after 1e5 s: {fast_frozen[-1]:.4f} uC/cm2")
print(f"slow frozen, M after 1e4 s: {slow_frozen:.4f} uC/cm2")
print(f"half-swing at 10 us period: {swing:.2e} uC/cm2")
print(f"half-swing at 100 s period: {swing_slow:.3f} uC/cm2")
print(f"field-lowered barriers, hop length: {hop:.1f} nm")
print(f"  cancelling time, peak time: {act[0]:.2f}, {act[1]:.1f} s")
print(f"  peak returned imprint: {act[2]*mV:.2f} mV")
print(f"trap charge screened too, g: {g_weak:.2f}; t2: {t2_weak:.2f} s")
print(f"  peak returned imprint: {V_weak*1e3:.2f} mV at {t_weak:.1f} s")
print(f"layer field in storage, pulse: {E_store*10:.2f}, {E_pulse*10:.2f} MV/cm")
print(f"depolarizing field in film at M=0: {E_depol:.3f} MV/cm")
print(f"trap density fast, slow: {density[0]:.2e}, {density[1]:.2e} 1/(cm2 eV)")
print(f"level shift storage, pulse: {E_store*layer:.3f}, {level_pulse:.3f} eV")
print(f"tunnel barrier, mass: {tunnel_barrier:.1f} eV, {tunnel_mass:.1f} m_e")
print(f"tunnelling time through layer: {tunnel_time:.1e} s")
print(f"Poole-Frenkel saddle distance in pulse: {saddle:.2f} nm")
print(f"trap times at 300 K fast, slow: {room[0]:.2e}, {room[1]:.2e} s")
print("tests ok")
```

Output:

```
film, each interface layer: 10.0, 0.8 nm
permittivity film, layer: 30, 20
polarization total, uncompensated: 20.0, 4.0 uC/cm2
temperature: 358 K; attempt rate: 1e+13 1/s
barriers fast, slow: 1.00, 1.25 eV
chi fast, slow: 0.40, 0.30
trap times 1/k fast, slow: 11.96, 39536 s
mode times fast, slow: 8.54, 32560 s
mode weights fast, slow: 0.2857, 0.1260
mode memory a fast, slow: -0.4203, 0.9530
imprint per trap charge: 90.35 mV per uC/cm2
first storage: 100000 s
after it q fast, slow, M: 0.9505, 0.6732, 1.6237 uC/cm2
imprint after first storage: 146.7 mV
cancelling opposite storage t2: 10.58 s
mode time dividing old from new memory: 15.26 s
at cancellation q fast, slow: -0.6726, 0.6726 uC/cm2
pulse: 1.8 V; period: 10 us; drive: 8.78 uC/cm2
cycling time s | q fast | q slow | M uC/cm2 | imprint mV
       1 | -0.6195 | 0.6726 | 0.0531 | 4.80
       3 | -0.5303 | 0.6726 | 0.1423 | 12.85
      10 | -0.3411 | 0.6724 | 0.3313 | 29.93
      30 | -0.2064 | 0.6720 | 0.4656 | 42.07
     100 | -0.1916 | 0.6706 | 0.4789 | 43.27
    1000 | -0.1864 | 0.6523 | 0.4659 | 42.09
   10000 | -0.1414 | 0.4948 | 0.3534 | 31.93
  100000 | -0.0089 | 0.0312 | 0.0223 | 2.01
peak time: 70.4 s; cycles to peak: 7.044e+06
at peak q fast, slow, M: -0.1919, 0.6712, 0.4792 uC/cm2
peak returned imprint: 43.30 mV = 0.0373 MV/cm
returned fraction of first imprint: 0.295
separated-rate estimate of peak M: 0.4804 uC/cm2
time at which half the peak is left: 22648 s
fast frozen, M after 1e5 s: -0.4981 uC/cm2
slow frozen, M after 1e4 s: 0.4804 uC/cm2
half-swing at 10 us period: 7.35e-07 uC/cm2
half-swing at 100 s period: 2.495 uC/cm2
field-lowered barriers, hop length: 0.1 nm
  cancelling time, peak time: 9.42, 25.6 s
  peak returned imprint: 30.36 mV
trap charge screened too, g: 0.20; t2: 18.14 s
  peak returned imprint: 16.33 mV at 90.0 s
layer field in storage, pulse: 1.82, 4.00 MV/cm
depolarizing field in film at M=0: 0.291 MV/cm
trap density fast, slow: 6.85e+13, 5.14e+13 1/(cm2 eV)
level shift storage, pulse: 0.146, 0.320 eV
tunnel barrier, mass: 2.0 eV, 0.3 m_e
tunnelling time through layer: 5.7e-11 s
Poole-Frenkel saddle distance in pulse: 0.95 nm
trap times at 300 K fast, slow: 6.30e+03, 9.98e+07 s
tests ok
```
